**Photoionisation cross section of a subshell in a central field**

**Premises and conventions**

An atom absorbs one photon of angular frequency ω from a weak, linearly polarised, monochromatic wave, and one electron leaves the subshell nl. The derivation rests on five premises.

(a) The field acts in first order, and it is uniform over the atom (electric dipole approximation).
(b) Each electron moves non-relativistically in a central potential energy V(r). The initial orbital and the continuum orbital belong to the same V.
(c) The atom and the ion are described by single determinants, and the spectator orbitals do not change.
(d) The N electrons of the subshell are spread evenly over the 2l+1 values of the magnetic quantum number m, so each value carries N/(2l+1) electrons.
(e) V vanishes beyond some finite radius, and the continuum orbitals are empty before absorption.

The elementary charge is e > 0, the Bohr radius is a₀, the Hartree energy is E_h and the fine-structure constant is α. Orbitals are written as u(r)Y_lm/r with real u. The bound radial function P(r) obeys ∫P² dr = 1. Continuum states are normalised per unit energy, ⟨ε l m|ε′ l′ m′⟩ = δ(ε − ε′)δ_ll′δ_mm′. All integrals over r run from 0 to ∞ unless limits are given.

**Step 1: from the transition rate to the cross section**

Let the polarisation define the z axis, which is also the quantisation axis. The electron has charge −e, so its interaction with the field E₀ cos ωt is eE₀z cos ωt. The part that absorbs a photon has amplitude eE₀z/2. With energy-normalised final states the density of states in Fermi's golden rule is 1, and the rate from an orbital i is

Γ = (2π/ħ)(eE₀/2)² Σ_f |⟨f|z|i⟩|²,

where the final energy is fixed at ε = ħω + E_i, and f runs over the angular quantum numbers at that energy.

The cross section is the absorbed power ħωΓ divided by the mean intensity ε₀cE₀²/2. The field amplitude cancels:

σ_i = [πe²ω/(ε₀c)] Σ_f |⟨f|z|i⟩|².

Since e²/(4πε₀) = αħc, the prefactor πe²/(ε₀c) equals 4π²αħ. Therefore

σ_i = 4π²α ħω Σ_f |⟨f|z|i⟩|².  (1)

The squared matrix element has the dimension length²/energy. From here on, lengths are measured in a₀ and energies in E_h, and ω stands for the photon energy in Hartree. Equation (1) becomes

σ_i = 4π²α a₀² ω Σ_f |⟨f|z|i⟩|².  (2)

**Step 2: separating angle and radius**

With z = r cos θ, each matrix element is a radial integral times an angular one. The radial integral is

R_l′ = ∫ u_εl′(r) r P(r) dr.  (3)

The angular part follows from the recurrence relation of the spherical harmonics,

cos θ Y_lm = A_(l+1,m) Y_(l+1,m) + A_(l,m) Y_(l−1,m), with A_(l,m)² = (l² − m²)/(4l² − 1).

Hence m is conserved and l′ is either l + 1 or l − 1. These are two different final states, so their squared amplitudes add in the total cross section:

Σ_f |⟨f|z|i⟩|² = A_(l+1,m)² R_(l+1)² + A_(l,m)² R_(l−1)².  (4)

The spin is not affected by z, so it is conserved and adds no further factor.

**Step 3: summing over the subshell**

The dipole operator is a sum of one-electron operators. It replaces one occupied orbital by a continuum orbital. Removing electrons from different orbitals leaves orthogonal determinants, so the contributions of the electrons add as cross sections.

The sums over m use Σm² = l(l+1)(2l+1)/3, where m runs from −l to l. For the upper channel,

Σ_m A_(l+1,m)² = [(2l+1)(l+1)² − l(l+1)(2l+1)/3]/[(2l+1)(2l+3)]
= (l+1)[3(l+1) − l]/[3(2l+3)]
= (l+1)/3.

For the lower channel, with l ≥ 1,

Σ_m A_(l,m)² = [(2l+1)l² − l(l+1)(2l+1)/3]/[(2l−1)(2l+1)]
= l[3l − (l+1)]/[3(2l−1)]
= l/3.

For l = 0 the lower channel is absent, which the value l/3 = 0 reproduces. Multiplying both sums by the occupation N/(2l+1) per value of m and inserting them in (2) gives the subshell cross section:

σ_nl = (4π²α a₀²/3) N ω [l R_(l−1)² + (l+1) R_(l+1)²]/(2l+1).  (5)

Here ω is in Hartree, and R_l′ is in a₀ with the continuum normalised per Hartree. An evenly filled subshell is unchanged by rotation, so (5) does not depend on the direction of polarisation.

**Step 4: the amplitude of the continuum function**

Equation (5) needs u_εl with the correct amplitude. The radial equation is

u″ = [l(l+1)/r² + 2(V − ε)]u, with ε = k²/2.

Far from the atom its regular solution tends to C sin φ, with φ = kr + η(k). Take two energies, with wave numbers k and k′. Multiply each equation by the other function, subtract, and integrate from 0 to a large radius L:

(k² − k′²) ∫₀^L u_ε u_ε′ dr = [u_ε du_ε′/dr − u_ε′ du_ε/dr] at r = L.

The lower limit gives nothing because both functions vanish at r = 0. Inserting the asymptotic forms and dividing by k² − k′² gives

∫₀^L u_ε u_ε′ dr → (CC′/2)[sin(φ − φ′)/(k − k′) − sin(φ + φ′)/(k + k′)].

As L → ∞ the first term tends to πδ(k − k′). The second oscillates ever faster and gives zero when integrated over k with a smooth function. The overlap is therefore (πC²/2)δ(k − k′). Because dε = k dk, δ(k − k′) = k δ(ε − ε′). Unit weight of δ(ε − ε′) requires

C = √(2/(πk)).  (6)

**Step 5: an independent form of the radial integral**

Because both orbitals belong to the same Hamiltonian H = p²/2 + V, a second expression for R_l′ exists. In atomic units [H, z] = −ip_z and [H, p_z] = i∂V/∂z, so

[H, [H, z]] = ∂V/∂z = (dV/dr) cos θ.

Between eigenstates separated by the photon energy ω, the double commutator gives ω²⟨f|z|i⟩. The angular factors on the two sides are equal and cancel:

ω² R_l′ = ∫ u_εl′ (dV/dr) P dr.  (7)

This relation weights small radii more strongly than (3) and tests the orbitals, their energies and the integration together. The common amplitude of u_εl′ cancels from it, so that amplitude rests on (6).

**Numerical illustration: a model of gold 4f at 1487 eV**

The filled 4f subshell has l = 3 and N = 14, and its two channels are εd and εg. Its electrons are placed in a model potential: a point charge Z with an assumed value of 42, enclosed by a thin shell of charge −Z with an assumed radius r_s = 0.8 a₀. In atomic units,

V(r) = −Z/r + Z/r_s for r < r_s, and V(r) = 0 for r > r_s.

The model is neutral and V is continuous. The results below belong to this model, because Z and r_s are assumed.

*Solution inside the shell.* For an energy E below Z/r_s, define κ = √[2(Z/r_s − E)]. Writing u = r^(l+1) e^(−κr) w(s) with s = 2κr turns the radial equation into Kummer's equation,

s w″ + (2l + 2 − s)w′ − (l + 1 − Z/κ)w = 0.

The solution regular at the origin is

u = r^(l+1) e^(−κr) M(l + 1 − Z/κ, 2l + 2, 2κr),  (8)

where M is the confluent hypergeometric function.

*Bound orbital.* Let the binding energy be B, so E = −B. Outside the shell, with q = √(2B) and x = qr, the decaying solution for l = 3 is

P ∝ e^(−x) Σ_j (3 + j)!/[j! (3 − j)! (2x)^j], with j from 0 to 3.

Equality of P′/P on both sides of r_s fixes B. The root is B = 2.72 E_h, or 74.0 eV. At this energy 4 − Z/κ is positive, so every term of the series for M is positive and P has no node. A nodeless orbital with l = 3 has n = 4, as required. Continuity at r_s and ∫P² dr = 1 fix the remaining constants.

*Continuum orbitals.* The photon energy is ω = 54.646 E_h. The photoelectron energy is

ε = ω − B = 51.928 E_h = 1413.0 eV,

and k = √(2ε) = 10.19 a₀⁻¹. Since ε lies below Z/r_s = 52.5 E_h, solution (8) applies inside the shell with E = ε.

Call this unnormalised inner solution f(r). Outside, the solution is a S(kr) + b T(kr), where S(x) = x j_l(x) and T(x) = x y_l(x) are built from the spherical Bessel functions. They satisfy ST′ − S′T = 1. Continuity of the function and its slope at r_s then gives

a = f T′ − (f′/k) T,
b = (f′/k) S − f S′,

where f and f′ = df/dr are taken at r_s, and S, T and their derivatives with respect to the argument at kr_s. At large r, S and T tend to sin(kr − lπ/2) and −cos(kr − lπ/2), so the amplitude is √(a² + b²). By (6), the whole function is multiplied by √(2/(πk))/√(a² + b²).

*Radial integrals.* The numerical integration ends at 12 a₀, where P has fallen to 5.2 × 10⁻¹³ of its value at r_s. Equation (3) gives the magnitudes

|R_d| = 0.00159 a₀ E_h^(−1/2),
|R_g| = 0.0116 a₀ E_h^(−1/2).

For the check (7), dV/dr is Z/r² inside the shell and zero outside. The integral Z∫uP/r² dr from 0 to r_s, divided by ω², reproduces each radial integral to within 0.01 percent.

*Cross section.* For l = 3, equation (5) reads

σ_4f = (4π²α a₀²/3) N ω [3R_d² + 4R_g²]/7.

The prefactor 4π²α a₀²/3 is 2.69 × 10⁻¹⁸ cm². The bracket 3R_d² + 4R_g² is 5.45 × 10⁻⁴ a₀²/E_h, and the g channel supplies 98.6 percent of it. The result for the model subshell is

σ_4f = 1.60 × 10⁻¹⁹ cm²,

or 1.14 × 10⁻²⁰ cm² per electron. This is the cross section for the whole subshell, summed over both spin directions and integrated over all emission directions.